# Dechannelling width of a screw dislocation from lattice-plane curvature

## Definitions and conventions

An ion of kinetic energy $E$, mass $M$ and speed $v$ runs between two neighbouring lattice planes a distance $d$ apart. Let $s$ be distance along the beam and $x$ the transverse coordinate, along the plane normal. A straight screw dislocation lies along this normal, so its Burgers vector, of length $b$, is also normal to the planes. The beam is perpendicular to the line and passes it at closest distance $p>0$; the other side follows by symmetry.

The dislocation displaces the planes along $x$ by $u(s)$ at fixed $p$. Since $u$ does not vary along the normal, neighbouring planes move together and keep their spacing. The position relative to the bent channel centre is

$$\xi=x-u(s).$$

Primes on $x$, $\xi$ and $u$ mean $d/ds$; a prime on a potential means the derivative with respect to its argument. Elasticity is linear and, at first, isotropic. Plane slopes are small, so $u''$ is the plane curvature. Motion is classical and non-relativistic, with $E=Mv^2/2$.

The ion counts as dechannelled once it comes closer to a plane than the screening length $a$, that is, once $|\xi|>x_c=d/2-a$. Later return to a channel is not considered. The width $\lambda$ is the total range of impact positions, on both sides of the line, in which the ion is lost. It is an area per unit length of dislocation.

The symbol $e^2$ means the squared elementary charge divided by $4\pi\varepsilon_0$, equal to 1.44 eV nm. Atomic density is $N$, and the nuclear charges of ion and crystal atom are $Z_1$ and $Z_2$.

## Lemma 1: curvature near the line

*On a straight path at distance $p$, the largest plane curvature is*

$$\kappa_{\max}=\frac{Cb}{p^2},\qquad C=\frac{3\sqrt3}{16\pi}=0.1034.$$

**Proof.** The screw displacement grows uniformly with angle and changes by $b$ in one circuit. With $\theta=\arg(s+ip)$,

$$u=\frac{b}{2\pi}\theta,\qquad
u'=-\frac{b}{2\pi}\frac{p}{s^2+p^2},\qquad
u''=\frac{b}{\pi}\frac{ps}{(s^2+p^2)^2}.$$

Inserting $s=r\cos\theta$ and $p=r\sin\theta$ gives

$$u''=\frac{b\sin2\theta}{2\pi r^2}.$$

This is the precise form of the estimate $b/r^2$. At fixed $p$,

$$\frac{d}{ds}\frac{s}{(s^2+p^2)^2}
=\frac{p^2-3s^2}{(s^2+p^2)^3},$$

so the extrema lie at $s=\pm p/\sqrt3$. There $s^2+p^2=4p^2/3$, and

$$|u''|=\frac b\pi\,\frac{p^2/\sqrt3}{16p^4/9}
=\frac{9b}{16\sqrt3\,\pi p^2}
=\frac{3\sqrt3\,b}{16\pi p^2}.\qquad\square$$

The curvature has opposite signs before and after the line. The ion is thus pushed first towards one plane and then towards the other.

**Remark.** Other straight dislocations share the $b/r^2$ law. Their strain is dimensionless and linear in $b$, and linear elasticity supplies no other length, so strain is $b/r$ times a function of angle. One more derivative gives $b/r^2$. The constant $C$ depends on the dislocation's character and orientation. For an edge dislocation whose line lies in the channel plane and crosses the beam at right angles, it is about 0.25 at Poisson ratio 0.22. For a screw whose line lies in the channel plane it is zero, because the displacement then has no component along the normal.

## Lemma 2: the restoring force

*For Lindhard's atomic potential, one plane exerts the force $\pi Z_1Z_2e^2Nd$ on an ion at distance $a$.*

**Proof.** The potential at distance $R$ from an atom is

$$V_{\rm at}(R)=Z_1Z_2e^2\left(\frac1R-\frac1{\sqrt{R^2+3a^2}}\right).$$

A plane has $Nd$ atoms per unit area. Smearing them uniformly, with $\rho$ the in-plane distance and $R^2=\rho^2+y^2$, gives

$$V(y)=2\pi Z_1Z_2e^2Nd
\left[\sqrt{\rho^2+y^2}-\sqrt{\rho^2+y^2+3a^2}\right]_{\rho=0}^{\infty}.$$

The bracket vanishes at infinity. With $K=2\pi Z_1Z_2e^2Nd$,

$$V(y)=K\left(\sqrt{y^2+3a^2}-y\right),\qquad
-V'(y)=K\left(1-\frac{y}{\sqrt{y^2+3a^2}}\right).$$

At $y=a$ the root is $2a$, and the force is $K/2$. $\square$

The channel potential is $U(\xi)=V(d/2-\xi)+V(d/2+\xi)$. Its slope at $\xi=x_c$, where the two plane distances are $a$ and $d-a$, is the critical force

$$F_c=U'(x_c)=K\left[\frac{d-a}{\sqrt{(d-a)^2+3a^2}}-\frac12\right].$$

For $d\gg a$ the first term tends to 1 and $F_c\to K/2$. Moreover,

$$V''(y)=\frac{3a^2K}{(y^2+3a^2)^{3/2}}>0,$$

so $U$ is convex and the restoring force grows steadily towards either plane.

## Lemma 3: critical curvature of a slow bend

*An ion initially at rest at the channel centre is held by a slowly varying bend if $|u''|$ stays below*

$$\kappa_c=\frac{F_c}{2E},$$

*and is lost if the curvature slowly rises above it.*

**Proof, to leading order in slowness.** Newton's law is $M\,d^2x/dt^2=-U'(x-u)$. At nearly constant forward speed $d/dt=v\,d/ds$, and $Mv^2=2E$. Therefore

$$2E\,x''=-U'(x-u),\qquad
2E\,\xi''=-U'(\xi)-2E\,u''.$$

The last term is the centrifugal force in the bent channel. Equilibrium requires $U'(\xi_e)=-2Eu''$. Because $U'$ is odd and increasing, a solution with $|\xi_e|\le x_c$ exists if and only if $2E|u''|\le F_c$.

To see when the ion follows $\xi_e$, write $\xi=\xi_e+\eta$ and linearise:

$$2E\eta''+U''(\xi_e)\eta=-2E\xi_e''.$$

Define $\ell=\sqrt{2E/U''(0)}$, the small-amplitude oscillation wavelength divided by $2\pi$. If $\xi_e$ varies over a length $L\gg\ell$, then $\eta''$ is negligible at leading order and $|\eta|$ is of order $x_c\ell^2/L^2$. The ion follows the equilibrium until the latter passes $x_c$. $\square$

## Theorem: width in the slow-bend limit

*Under the stated conventions, let the bend be slow in the sense of Lemma 3. For initially centred ions, the leading-order width is*

$$\boxed{\lambda=2p_c=2\sqrt{\frac{2CEb}{F_c}}}$$

*If only the nearer plane is kept in $F_c$, this becomes*

$$\lambda=\sqrt{\frac{3\sqrt3}{2\pi^2}\,
\frac{Eb}{Z_1Z_2e^2Nd}}.$$

**Proof.** By Lemmas 1 and 3, the limiting path satisfies

$$\frac{Cb}{p_c^2}=\frac{F_c}{2E}
\quad\Longrightarrow\quad
p_c^2=\frac{2CEb}{F_c}.$$

Closer paths have larger peak curvature, and both sides of the line contribute, so $\lambda=2p_c$. Squaring gives $\lambda^2=8CEb/F_c$. With $8C=3\sqrt3/(2\pi)$ and $F_c=\pi Z_1Z_2e^2Nd$ from Lemma 2, the second formula follows. $\square$

The width is proportional to $\sqrt{Eb}$, the root of the product. Faster ions tolerate less curvature and are therefore lost further from the line.

**Remark: when the bend is slow.** The severest demand arises as the curvature changes sign. Near $s=0$, $u''\simeq bs/(\pi p^3)$ and $U'(\xi)\simeq U''(0)\xi$, so $\xi_e\simeq-\ell^2bs/(\pi p^3)$. At this rate the equilibrium moves by $x_c$ within

$$L_0=\frac{\pi x_cp^3}{\ell^2b}.$$

The theorem needs $L_0\gg\ell$ as well as $p\gg\ell$. At $p=p_c$, both $p_c$ and $L_0$ grow as $\sqrt b$, while $\ell$ is fixed. Since $p_c$, $L_0$ and $\ell$ all grow as $\sqrt E$, raising the energy does not make the bend slower in this sense.

## Proposition 1: the energy law survives a fast bend

*At fixed potential, Burgers vector and distribution of initial transverse states, the width obeys $\lambda\propto\sqrt E$ within this model, whether or not the bend is slow.*

**Proof.** Put $s=\sqrt{2E}\,\tau$ and $p=\sqrt{2E}\,q$. Then

$$\frac{d^2x}{d\tau^2}=-U'(x-u),\qquad
u=\frac{b}{2\pi}\arg(\tau+iq).$$

Energy has disappeared. Equal initial states mean equal $\xi$ and $d\xi/d\tau$ at equal $\tau$, hence equal transverse energy $E\xi'^2+U(\xi)$. The loss probability $P$ then depends on $E$ through $q$ alone, and

$$\lambda=2\int_0^\infty P\,dp
=2\sqrt{2E}\int_0^\infty P(q)\,dq.\qquad\square$$

No such argument fixes the power of $b$, because $b$ also competes with the channel width.

## Proposition 2: a suddenly bent channel

*If a constant curvature $\kappa$ is switched on suddenly, a centred ion at rest reaches $x_c$ when*

$$2E\kappa\ge\frac{U_c}{x_c},\qquad U_c=U(x_c)-U(0).$$

*This threshold is lower than $F_c$.*

**Proof.** Let $w=-\xi$ be the displacement towards the outer plane. Multiplying the equation of motion by $w'$ and integrating from rest gives

$$E\,w'^2=2E\kappa w-[U(w)-U(0)].$$

Convexity makes $[U(w)-U(0)]/w$ increase with $w$. The right side therefore stays positive all the way to $x_c$ if it is non-negative there, which is the stated condition. Also $U_c=\int_0^{x_c}U'\,dw<x_cF_c$, since $U'$ is largest at the end. $\square$

The ion overshoots its new equilibrium, which explains why a fast bend can be more harmful than a slow one. A real dislocation bend is neither constant nor one-signed, so this threshold does not bound its width.

**Remark: a tilt criterion.** A second fast estimate uses the plane slope. A sudden tilt $\psi$ gives a centred ion transverse energy $E\psi^2$, and loss requires $\psi>\sqrt{U_c/E}$. By Lemma 1 the largest slope is $b/(2\pi p)$, at $s=0$. Equating the two gives

$$p_t=\frac{b}{2\pi}\sqrt{\frac{E}{U_c}}.$$

This has the same energy law but is linear in $b$. It treats the tilt as lasting, although it fades over a path of order $p$.

**Remark: very close passage.** For $p\ll\ell$ the ion moves almost straight while the planes shift by nearly $b/2$. A centred ion is then lost if $b/2>x_c$. If $b/2<x_c$, this close passage does not remove it, although the curvature formula still predicts loss. The formula therefore fails for sufficiently small $b$.

## Example: 2 MeV helium in silicon

Consider {110} channels in a (001) silicon wafer containing dislocations left after implantation and annealing. The line and Burgers vector lie along the [110] plane normal, parallel to the surface. The beam stays in the channel plane but is tilted several degrees from [001] to avoid axial channelling.

With lattice parameter 0.5431 nm, $d=0.192$ nm, $b=0.384$ nm and $N=49.94$ nm$^{-3}$. The screening length, from $a=0.8853\,a_0/\sqrt{Z_1^{2/3}+Z_2^{2/3}}$ with $a_0$ the Bohr radius, is $0.01723$ nm, so

$$x_c=\frac{0.192}{2}-0.01723\simeq0.0788\ \text{nm}.$$

One plane gives a force of 1215 eV/nm at $y=a$; the opposite plane reduces it to $F_c=1180$ eV/nm. The critical radius is

$$\frac{1}{\kappa_c}=\frac{2E}{F_c}
=\frac{4\times10^6}{1180}\ \text{nm}=3.39\ \mu\text{m}.$$

The theorem's formula then gives

$$p_c=\sqrt{\frac{2(0.1034)(2\times10^6)(0.384)}{1180}}\ \text{nm}
=11.6\ \text{nm},\qquad \lambda=23.2\ \text{nm}.$$

The one-plane expression gives 22.9 nm.

These values do not satisfy the slow-bend condition. The oscillation length is $\ell=30.7$ nm, larger than $p_c$, and $L_0$ is only about 1.1 nm. The curvature width is thus an estimate outside its derived regime, and trajectories are needed to correct it.

### What the trajectories show

The equation for $x$ was integrated directly from the plane positions, without inserting a curvature. For initially centred ions the outermost lost paths were:

| Energy (MeV) | Critical offset (nm) |
|---|---|
| 0.5 | 10.3 |
| 2 | 20.7 |
| 8 | 41.5 |

Each fourfold rise in energy doubles the offset to within the 0.1 nm scan step, as Proposition 1 requires. All three rows use the same bare-nucleus potential. Real helium at 0.5 MeV is only partly stripped in a solid, so that row tests the model rather than silicon. At 2 MeV every scanned path from 4 nm to the critical offset was lost. Still closer paths are covered by the close-passage argument, since $b/2=0.192$ nm exceeds $x_c$. The centred-ion width on this scan is therefore 41.4 nm, or 1.78 times the curvature estimate. The scan rounds the offsets down; a 0.01 nm scan gives 10.39, 20.77 and 41.55 nm, a width of 41.5 nm and a ratio of 1.79. This count rests on the convention that return to a channel is ignored. Here $b/2$ equals $d$, so a close passage carries the ion across one plane to the centre of the next channel. With periodic planes, centred ions passing at 0.5, 1, 2, 4 and 8 nm end with transverse energy below $U_c$ and stay channelled, as do about 40% of all centred paths counted as lost. These planes are smeared, whereas an ion crossing a real plane meets single atoms. A rough estimate with randomly placed static atoms keeps at least 95% of the ions passing at 4 nm or closer and loses about a third of those at 8 nm. The overall share stays near 40%.

For a suddenly applied constant bend, $U_c=25.98$ eV gives a threshold of

$$\frac{U_c}{x_cF_c}=\frac{25.98}{0.07878\times1180}=0.280$$

relative to the slow threshold. Integrated trajectories also give 0.280, which confirms the overshoot mechanism for that bend. The tilt estimate gives $p_t=17.0$ nm, closer to the centred-ion result than $p_c$.

Doubling $b$ at fixed energy and channel potential raises the critical offset from 20.7 to 38.8 nm. The local exponent is

$$\frac{\ln(38.8/20.7)}{\ln2}=0.91,$$

not $1/2$. Its nearness to 1 is accidental. The exponent is about 1.6 between $0.7b$ and $b$, 0.56 between $2b$ and $4b$, and 0.38 between $4b$ and $8b$. The offsets at $4b$ and $8b$ are 57 and 74 nm, against 68 and 136 nm from the tilt law. Each doubling from $b$ to $8b$ adds about 18 nm, so the growth is roughly logarithmic over this range. Beyond about $16b$ it is faster: the offsets at $32b$ and $100b$ are 123 and 184 nm, against 111 and 140 nm from the same rule. A harmonic channel shows the same trend: the passage leaves an oscillation of amplitude $(b/2)e^{-p/\ell}$, which reaches $x_c$ at $p=\ell\ln(b/2x_c)$, though this overestimates the offset (27 nm at $b$).

Larger multiples of $b$ serve as mathematical tests of the limit, not as real dislocations. At $100b$ the critical offset is still 1.59 times the curvature formula. There $L_0$ is about 11 nm at $p_c$ and about 43 nm at the offset found, in neither case much longer than $\ell$, so the sign reversal is not slow. At $10^5b$, $L_0$ is about 340 nm and the ratio is within 1% of unity; the plane slope then reaches 1.7, so this case tests the equation of motion only, outside the small-slope premise. In between, the ratio is 1.31 at $10^3b$ and 1.10 at $10^4b$. The square-root law in $b$ is recovered, but only far from real Burgers vectors. The ratio $p_c/\ell=\sqrt{CbU''(0)/F_c}$ depends on neither $E$ nor $K$. Because $U'$ is convex between the centre and $x_c$, $F_c\ge U''(0)x_c$ and $p_c/\ell\le\sqrt{Cb/x_c}$. For H, He and C ions in Si {110}, and for He in Ge, Al and Au {110} and W {111}, $p_c/\ell$ lies between 0.30 and 0.58 and $L_0/\ell$ is at most about 0.08. The slow-bend premise fails in all these cases at every energy, and the boxed width serves there as a scale, not a prediction.

A real beam also contains ions that already oscillate. Averaging over entry positions spread uniformly within $|\xi|<x_c$, and over starting phase, gives $\lambda=50$ nm at 2 MeV and 25 nm at 0.5 MeV. The former is 2.2 times the curvature width. This sampling does not resolve ions starting immediately beside the loss boundary, whose loss probability falls only as $1/p^2$. Finer sampling raises the 2 MeV width to 53 to 54 nm, or 2.3 times the curvature width. The convention on return matters more: counting only ions that end with transverse energy above $U_c$ in a periodic set of planes lowers the contribution from within 60 nm of the line from 47 to 29 nm.

## Corollary: loss in a layer

*For randomly placed, independent parallel lines of density $n$, with the geometry above, the fraction dechannelled by depth $z$ is*

$$f=1-e^{-n\lambda z}.$$

**Proof.** An ion survives if no line crosses the strip of width $\lambda$ and length $z$ around its path. The mean number of lines in this area is $n\lambda z$, and the Poisson probability of finding none is $e^{-n\lambda z}$. $\square$

Take $n=10^9$ cm$^{-2}=10^{-5}$ nm$^{-2}$ and $z=500$ nm. The curvature width gives $n\lambda z=0.116$ and $f=11\%$. The beam-averaged width of 50 nm gives 0.252 and 22%; the finer-sampled width gives about 0.27 and 23 to 24%. Here $n\lambda z$ is the mean number of encounters that cause loss, on the assumption that surviving ions meet each line with the same spread of transverse states as the initial beam. The choice of width thus doubles the predicted loss; conversely, inferring $n$ from a measured loss with the curvature width would overestimate it by about 2.2 to 2.3 if the trajectory model held and every plane crossing were a lasting loss. Counting ions recaptured in the next channel as channelled brings this factor well below 2. The mean line spacing, 316 nm, exceeds both widths, which supports treating the lines separately, though their long-range strain fields still overlap.

## Comparison with real silicon

The helium energy is of the kind used in backscattering analysis, and the Burgers vector is that of a perfect dislocation in silicon. The density is a rough value for a defective annealed layer; it varies widely with implantation and annealing. Real layers also contain mixed dislocations in several orientations, which change the angular factor and $C$, and loops, whose strain falls faster than $b/r$ at distances beyond the loop size. Neither effect is calculated here.

Elastic anisotropy can be included for this screw. For a beam near [001], force balance reads

$$c_{44}\frac{\partial^2u}{\partial s^2}
+\frac{c_{11}-c_{12}}2\frac{\partial^2u}{\partial p^2}=0.$$

Setting $A=2c_{44}/(c_{11}-c_{12})$ and $\tilde p=\sqrt A\,p$ turns this into Laplace's equation in $s$ and $\tilde p$, so $u=(b/2\pi)\arg(s+i\sqrt A\,p)$. Every critical offset is consequently divided by $\sqrt A$, including those from trajectories. Rough constants $c_{11}=166$, $c_{12}=64$ and $c_{44}=80$ GPa give $A=1.57$ and a factor 0.80. The curvature width falls to about 19 nm and the beam-averaged width to between 40 and 43 nm.

The other estimated corrections to the curvature width are smaller. Adding a rough vibration amplitude of 0.008 nm in quadrature to the approach distance raises the width by 4%. A rough stopping power of 250 eV/nm removes 125 keV over 500 nm and lowers the width there by 3%. The next pair of planes changes the critical force by 1.4%, and relativity changes $2E$ by $-0.03\%$. The choice of potential also matters: Molière screening in place of Lindhard's raises the curvature width by 9%, to 25 nm, and the centred-ion width lies between about 39.5 and 41.5 nm over these potentials and screening lengths. Multiple scattering by electrons and relaxation of the strain at the free surface are not included. The first is not small. Take a mean transverse heating of $m_eS/(4M)$ per unit path, with $m_e$ the electron mass and $S$ an electronic stopping power of 50 to 250 eV/nm. A defect-free channel then loses about 5 to 15% of the ions over 500 nm, which is comparable with the dislocation loss and must be separated from it in a measurement. The output of the base calculation follows the text; it does not list every auxiliary value quoted above.

## Values computed for the example and the checks

```
Ion energy: 2 MeV
Lattice parameter: 0.5431 nm
Plane spacing d: 0.192 nm
Burgers vector b: 0.384 nm
Atomic density N: 49.94 nm^-3
Coulomb constant e^2: 1.44 eV nm
Screening length a: 0.01723 nm
Largest allowed excursion x_c: 0.07878 nm
Curvature constant C: 0.1034
One-plane force at y=a: 1215 eV/nm
Critical force F_c, two planes: 1180 eV/nm
Barrier U_c: 25.98 eV
Critical radius 2E/F_c: 3.39 um
Critical offset p_c: 11.6 nm
Width, curvature criterion: 23.2 nm
Width, one-plane closed form: 22.87 nm
Oscillation wavelength, small amplitude: 192.6 nm
Wavelength/(2 pi): 30.65 nm
Largest plane tilt at p_c: 5.269 mrad
Critical angle sqrt(U_c/E): 3.604 mrad
Offset from tilt criterion: 16.96 nm
Sudden/slow threshold, energy balance: 0.2795
Sudden/slow threshold, trajectories: 0.28
Centred-ion critical offset at 0.5 MeV: 10.3 nm
Centred-ion critical offset at 2 MeV: 20.7 nm
Centred-ion critical offset at 8 MeV: 41.5 nm
Share lost inside that offset, 2 MeV: 1
Centred-ion width, 2 MeV: 41.4 nm
Centred offset / curvature formula, b: 1.784
Centred-ion critical offset, 2b: 38.8 nm
Local exponent of b, from b to 2b: 0.9064
Offset / curvature formula, 100 b: 1.585
Offset / curvature formula, 100000 b: 1
Beam-averaged width, 2 MeV: 50.45 nm
Beam-averaged width, 0.5 MeV: 25.22 nm
Beam average / curvature formula: 2.174
Offset cut-off in beam average, 2 MeV: 240 nm
Loss probability at the cut-off: 0
Dislocation density: 1.0e+09 cm^-2
Mean line spacing: 316.2 nm
Depth: 500 nm
Dechannelled fraction, curvature width: 0.1095
Dechannelled fraction, random-line count: 0.1095
Dechannelled fraction, beam-averaged width: 0.2229
Elastic constants c11, c12, c44 in GPa: first: 166 GPa
Elastic constant c12: 64 GPa
Elastic constant c44: 80 GPa
Anisotropy ratio: 1.569
Width factor, elastic anisotropy: 0.7984
Vibration amplitude: 0.008 nm
Width factor, thermal vibration: 1.041
Force share of next plane pair: 0.01384
Stopping power: 250 eV/nm
Width factor at depth, energy loss: 0.9682
Relativistic change of 2E: -2.68e-04
```
